# Weibull-plot slope of a circuit that fails at the k-th breakdown: verification in Python

```python
# Result under test: if breakdowns form a Poisson process with mean
# H(t) = (t/eta)^beta, a circuit that fails at the k-th breakdown has
# a Weibull-plot slope that tends to k*beta at low failure fraction.
# Symbols: eta = scale time, beta = single-breakdown slope,
# F_k = failure probability, Lambda_k = -ln(1-F_k),
# Weibull-plot slope = d ln(Lambda_k) / d ln(t).
import numpy as np
from math import factorial, log, log1p, exp, sqrt
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import gammainc, gammaincc

# Rough typical values for a thin SiO2 gate oxide under overvoltage
thickness_nm = 2.0
gate_voltage = 2.2
temperature = 398.0
beta = 1.3
eta_test_h = 1.0e5
area_test = 1.0e-4      # cm2
area_chip = 1.0e-2      # cm2
target = 1.0e-4         # accepted failure fraction
orders = (1, 2, 3)

# Rough values used only to size neglected effects
voltage_exponent = 44.0     # eta proportional to V^(-exponent)
activation_eV = 0.6
voltage_spread = 0.01       # relative standard deviation between chips
temperature_spread = 3.0    # K, standard deviation between chips
fatal_probability = 1.0e-3  # one breakdown kills the circuit by itself
delay_h = 1.0               # growth time before a breakdown counts
tunnel_density = 10.0       # A/cm2
supply_resistance = 0.05    # ohm
spot_current = 1.0e-4       # A through one breakdown spot

eta_chip_h = eta_test_h * (area_test / area_chip) ** (1 / beta)


def cumulative_hazard(k, H):
    """Lambda_k, in the form free of cancellation for small or large H."""
    if H < 1:
        return -log1p(-gammainc(k, H))
    return -log(gammaincc(k, H))


def log_slope(function, x, step=1e-3):
    """Central difference of ln(function) with respect to ln(x)."""
    upper = log(function(x * exp(step)))
    lower = log(function(x * exp(-step)))
    return (upper - lower) / (2 * step)


def hazard_at_fraction(function, fraction):
    """Value of H at which the failure fraction is reached."""
    goal = log(-log1p(-fraction))
    root = brentq(lambda u: log(function(exp(u))) - goal,
                  -30.0, 4.0, xtol=1e-13)
    return exp(root)


def lifetime(H):
    return eta_chip_h * H ** (1 / beta)


# Simulation from the definition: independent Weibull cells, unequal areas
rng = np.random.default_rng(7)
cells, trials = 400, 20000
shares = rng.uniform(0.5, 1.5, cells)
shares /= shares.sum()
times = rng.weibull(beta, (trials, cells)) * shares ** (-1 / beta)
first_three = np.sort(np.partition(times, 2, axis=1)[:, :3], axis=1)
del times
simulated = {}
for H in (0.5, 1.0, 2.0):
    # upper bound on the probability that some cell would have counted twice
    repeat_bound = 0.5 * np.sum((shares * H) ** 2)
    for k in orders:
        observed = np.mean(first_three[:, k - 1] <= H ** (1 / beta))
        expected = gammainc(k, H)
        noise = sqrt(expected * (1 - expected) / trials)
        assert abs(observed - expected) < 5 * noise + repeat_bound
        simulated[k, H] = observed


# Counting equations integrated in real time (unit eta)
def counting_equations(t, p):
    rate = beta * t ** (beta - 1)
    return rate * np.array([-p[0], p[0] - p[1], p[1] - p[2], p[2]])


check_times = np.array([0.4, 1.0, 1.8])
solution = solve_ivp(counting_equations, (0, 1.8), [1.0, 0, 0, 0],
                     method="DOP853", t_eval=check_times,
                     rtol=1e-10, atol=1e-12)
assert solution.success
for k in orders:
    from_rates = 1 - solution.y[:k].sum(axis=0)
    H_values = check_times ** beta
    poisson_sum = 1 - np.exp(-H_values) * sum(
        H_values ** j / factorial(j) for j in range(k))
    assert np.allclose(from_rates, poisson_sum, atol=1e-7, rtol=0)
    assert np.allclose(poisson_sum, gammainc(k, H_values), atol=1e-12)

# Slope: closed form, bounds, low-H expansion and late-time limit
for k in (2, 3, 4, 5):
    def hazard_k(H, k=k):
        return cumulative_hazard(k, H)
    for H in np.geomspace(1e-4, 50, 60):
        numeric = log_slope(hazard_k, H)
        partial_sum = sum(H ** j / factorial(j) for j in range(k))
        closed = H ** k / factorial(k - 1) / partial_sum / hazard_k(H)
        assert abs(numeric - closed) < 1e-5
        assert 1 < numeric < k
        leading = H ** k / factorial(k)
        assert exp(-H) * leading < gammainc(k, H) < leading
    small = 0.01
    expansion = k - k * small / (k + 1)
    assert abs(log_slope(hazard_k, small) - expansion) < small ** 2
    assert abs(log_slope(hazard_k, 1e-6) - k) < 1e-5
    assert abs(log_slope(hazard_k, 600.0) - 1) < 0.05

# Slope directly against time, through the full Weibull plot
for k in orders:
    slope_in_time = log_slope(
        lambda t: cumulative_hazard(k, (t / eta_chip_h) ** beta),
        1e-5 * eta_chip_h)
    assert abs(slope_in_time - k * beta) < 1e-5

# Shared variation between chips: H -> G H with lognormal G
boltzmann_eV = constants.k / constants.e
spread_V = voltage_exponent * voltage_spread
spread_T = (activation_eV / (boltzmann_eV * temperature ** 2)
            * temperature_spread)
spread_H = beta * sqrt(spread_V ** 2 + spread_T ** 2)
z = np.linspace(-12, 12, 2401)
weights = np.exp(-z ** 2 / 2)
weights /= weights.sum()


def mixed_hazard(k, H):
    failed = np.sum(weights * gammainc(k, H * np.exp(spread_H * z)))
    return -log1p(-failed)


for k in orders:
    tiny = 1e-6
    prefactor = mixed_hazard(k, tiny) / tiny ** k
    predicted = exp(k ** 2 * spread_H ** 2 / 2) / factorial(k)
    assert abs(prefactor / predicted - 1) < 1e-4
    assert abs(log_slope(lambda H: mixed_hazard(k, H), tiny) - k) < 1e-4


# Some breakdowns are fatal by themselves
def fatal_hazard(k, H, q):
    return q * H + cumulative_hazard(k, (1 - q) * H)


crossover = {}
for k in orders:
    for H in (0.5, 2.0):
        q = 0.2
        chain = -np.eye(k) + (1 - q) * np.eye(k, k=1)
        survival = expm(chain * H)[0].sum()
        assert abs(survival - exp(-fatal_hazard(k, H, q))) < 1e-10
    if k > 1:
        q = fatal_probability
        H_cross = (factorial(k) * q) ** (1 / (k - 1))
        middle = log_slope(lambda H: fatal_hazard(k, H, q), H_cross)
        # corrections to the midpoint slope are of first order in H
        assert abs(middle - (1 + k) / 2) < 2 * H_cross
        lowest = log_slope(lambda H: fatal_hazard(k, H, q), 1e-9)
        assert abs(lowest - 1) < 1e-5
        crossover[k] = -np.expm1(-fatal_hazard(k, H_cross, q))

print(f"oxide thickness = {thickness_nm:.1f} nm")
print(f"gate voltage = {gate_voltage:.1f} V")
print(f"voltage/thickness = {10 * gate_voltage / thickness_nm:.1f} MV/cm")
print(f"temperature = {temperature:.0f} K")
print(f"beta = {beta:.2f}; target fraction = {target:.1e}")
print(f"areas: test {area_test:.1e}, chip {area_chip:.1e} cm2")
print(f"eta: test {eta_test_h:.3e}, chip {eta_chip_h:.1f} h")
for k in orders:
    print(f"k={k}, H=1: F simulated {simulated[k, 1.0]:.4f},"
          f" formula {gammainc(k, 1.0):.4f}")

print("At the target fraction:")
base_H, base_life = {}, {}
for k in orders:
    def plain(H, k=k):
        return cumulative_hazard(k, H)
    H = hazard_at_fraction(plain, target)
    y = (factorial(k) * target) ** (1 / k)
    assert abs(H / (y * exp(y / (k + 1))) - 1) < y ** 2
    base_H[k], base_life[k] = H, lifetime(H)
    print(f"k={k}: H = {H:.6f}, y = {y:.6f}")
    print(f"  life {base_life[k]:.2f} h, leading {lifetime(y):.2f} h")
    print(f"  life/life(k=1) = {base_life[k] / base_life[1]:.1f}")
    print(f"  slope {beta * log_slope(plain, H):.3f},"
          f" limit {k * beta:.3f}")

print("Slopes for k=1, 2, 3 at other failure fractions:")
for fraction in (1e-6, 1e-2, 0.5, 0.99):
    row = []
    for k in orders:
        def plain(H, k=k):
            return cumulative_hazard(k, H)
        H = hazard_at_fraction(plain, fraction)
        row.append(f"{beta * log_slope(plain, H):.3f}")
    print(f"  F = {fraction:.2g}: " + ", ".join(row))

print(f"Chip spread: V {100 * voltage_spread:.1f} %,"
      f" T {temperature_spread:.1f} K")
print(f"  V exponent {voltage_exponent:.0f},"
      f" activation {activation_eV:.2f} eV")
print(f"  log-spread s of H = {spread_H:.3f}")
for k in orders:
    def mixed(H, k=k):
        return mixed_hazard(k, H)
    H = hazard_at_fraction(mixed, target)
    print(f"  k={k}: life {lifetime(H):.2f} h,"
          f" slope {beta * log_slope(mixed, H):.3f}")

print(f"Singly fatal probability q = {fatal_probability:.1e}")
for k in orders[1:]:
    def fatal(H, k=k):
        return fatal_hazard(k, H, fatal_probability)
    H = hazard_at_fraction(fatal, target)
    print(f"  k={k}: life {lifetime(H):.2f} h,"
          f" slope {beta * log_slope(fatal, H):.3f}")
    print(f"  k={k}: approximate crossover at F = {crossover[k]:.2e}")

print(f"Growth delay = {delay_h:.1f} h; counted life and slope:")
for k in orders:
    counted = base_life[k] + delay_h

    def delayed(t, k=k):
        return cumulative_hazard(k, ((t - delay_h) / eta_chip_h) ** beta)
    slope = beta * log_slope(lambda H: cumulative_hazard(k, H), base_H[k])
    measured = log_slope(delayed, counted, step=1e-4)
    assert abs(measured - slope * counted / (counted - delay_h)) < 1e-5
    print(f"  k={k}: {counted:.2f} h, slope {measured:.3f}")

tunnel_current = tunnel_density * area_chip
tunnel_drop = tunnel_current * supply_resistance
tunnel_factor = (1 - tunnel_drop / gate_voltage) ** (-voltage_exponent)
spot_drop = spot_current * supply_resistance
spot_factor = (1 - spot_drop / gate_voltage) ** (-voltage_exponent)
print(f"Tunnelling {tunnel_density:.0f} A/cm2,"
      f" supply {supply_resistance:.2f} ohm")
print(f"  current {tunnel_current:.2f} A, drop {1e3 * tunnel_drop:.1f} mV")
print(f"  scale time multiplied by {tunnel_factor:.3f}")
print(f"One spot {1e3 * spot_current:.1f} mA:"
      f" drop {1e6 * spot_drop:.1f} uV")
print(f"  relative change of scale time = {spot_factor - 1:.1e}")
print("OK")
```

It prints:

```
oxide thickness = 2.0 nm
gate voltage = 2.2 V
voltage/thickness = 11.0 MV/cm
temperature = 398 K
beta = 1.30; target fraction = 1.0e-04
areas: test 1.0e-04, chip 1.0e-02 cm2
eta: test 1.000e+05, chip 2894.3 h
k=1, H=1: F simulated 0.6283, formula 0.6321
k=2, H=1: F simulated 0.2626, formula 0.2642
k=3, H=1: F simulated 0.0798, formula 0.0803
At the target fraction:
k=1: H = 0.000100, y = 0.000100
  life 2.42 h, leading 2.42 h
  life/life(k=1) = 1.0
  slope 1.300, limit 1.300
k=2: H = 0.014209, y = 0.014142
  life 109.76 h, leading 109.36 h
  life/life(k=1) = 45.3
  slope 2.588, limit 2.600
k=3: H = 0.086176, y = 0.084343
  life 439.14 h, leading 431.94 h
  life/life(k=1) = 181.1
  slope 3.817, limit 3.900
Slopes for k=1, 2, 3 at other failure fractions:
  F = 1e-06: 1.300, 2.599, 3.882
  F = 0.01: 1.300, 2.485, 3.502
  F = 0.5: 1.300, 1.972, 2.473
  F = 0.99: 1.300, 1.629, 1.874
Chip spread: V 1.0 %, T 3.0 K
  V exponent 44, activation 0.60 eV
  log-spread s of H = 0.597
  k=1: life 2.11 h, slope 1.300
  k=2: life 83.64 h, slope 2.579
  k=3: life 295.98 h, slope 3.736
Singly fatal probability q = 1.0e-03
  k=2: life 103.98 h, slope 2.418
  k=2: approximate crossover at F = 3.99e-06
  k=3: life 341.18 h, slope 2.263
  k=3: approximate crossover at F = 1.50e-04
Growth delay = 1.0 h; counted life and slope:
  k=1: 3.42 h, slope 1.836
  k=2: 110.76 h, slope 2.611
  k=3: 440.14 h, slope 3.825
Tunnelling 10 A/cm2, supply 0.05 ohm
  current 0.10 A, drop 5.0 mV
  scale time multiplied by 1.105
One spot 0.1 mA: drop 5.0 uV
  relative change of scale time = 1.0e-04
OK
```
